**Numerical tests of the Kramers–Kronig relations, with subtraction and the conductor's pole term**

For a causal response χ(ω), with signals varying as e^{−iωt}, the program evaluates principal-value integrals over positive frequencies and compares them with model functions known in closed form. For a conductor, ε = 1 + 4πiσ/ω, and the relation for Im ε contains the extra term 4πσ(0)/ω; frequencies are in Ry with ħ = 1. The program asserts that the time kernel of the current reproduces the model conductivity, that both plain relations hold for an insulator, and that the subtracted relation holds for a response growing as √ω and for the conductor. It also asserts that a delayed oscillator response satisfies the real-part relation, while an advanced one misses it by twice the real part of its contribution from negative times. For the conductor, the integral alone gives a negative Im ε at all four frequencies sampled, and adding the pole term with 4πσ(0) = 7.2 Ry restores the direct values. A narrow Drude peak is asserted to contribute −D/ω² to Re ε within 0.3 per cent of D/ω², where D is its weight. For an insulator whose absorption is known only up to 1.5 Ry, one subtraction reduces the error in Re χ at 0.3 Ry from −0.976 to −0.009.

## Check in Python

```python
"""Kramers-Kronig relations from causality, tested numerically.

Result under test (signals vary as exp(-i w t), P = principal value):
  Re chi(w) =  (2/pi)   P int_0^inf x Im chi(x) / (x^2 - w^2) dx
  Im chi(w) = -(2 w/pi) P int_0^inf   Re chi(x) / (x^2 - w^2) dx
for a causal response chi that vanishes at infinity; a form subtracted at w0
for a chi that grows more slowly than w; and, for a conductor with
eps = 1 + 4 pi i sigma / w, the extra term 4 pi sigma(0) / w in Im eps.
Units: Rydberg atomic units, hbar = 1, all frequencies in Ry.
S denotes 4 pi sigma.  Principal values are taken by Cauchy-weight quadrature.
"""
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

PI = np.pi
INF = np.inf
BOTTOM = 1e-12          # lower limit, avoids evaluating 0/0 at x = 0
OPTS = dict(epsabs=1e-10, epsrel=1e-9, limit=1000)

# model parameters (Ry, strengths in Ry^2)
DRUDE_WEIGHT, DRUDE_RATE = 0.36, 0.05
STRENGTH, RESONANCE, WIDTH = 0.5, 0.5, 0.1
HIGH_STRENGTH, HIGH_RESONANCE, HIGH_WIDTH = 9.0, 3.0, 0.3


def oscillator(w, strength=STRENGTH, res=RESONANCE, width=WIDTH):
    return strength / (res**2 - w**2 - 1j * width * w)


def insulator(w):
    return oscillator(w) + oscillator(w, HIGH_STRENGTH, HIGH_RESONANCE,
                                      HIGH_WIDTH)


def conductivity_S(w):
    return DRUDE_WEIGHT / (DRUDE_RATE - 1j * w) - 1j * w * oscillator(w)


def eps_metal(w):
    return 1 + 1j * conductivity_S(w) / w


def tail(f, start, top):
    edges = [start] + [e for e in (1., 3., 30.) if start < e < top] + [top]
    return sum(quad(f, a, b, **OPTS)[0] for a, b in zip(edges, edges[1:]))


def pv_one(g, w, top=INF):
    """P int_0^top g(x)/(x^2-w^2) dx, for 2w < top."""
    near = quad(lambda x: g(x) / (x + w), BOTTOM, 2 * w,
                weight='cauchy', wvar=w, **OPTS)[0]
    return near + tail(lambda x: g(x) / (x**2 - w**2), 2 * w, top)


def pv_two(g, w, w0, top=INF):
    """P int_0^top g(x)/((x^2-w^2)(x^2-w0^2)) dx."""
    lo, hi = sorted((w, w0))
    mid = (lo + hi) / 2
    first = quad(lambda x: g(x) / ((x + lo) * (x**2 - hi**2)), BOTTOM, mid,
                 weight='cauchy', wvar=lo, **OPTS)[0]
    second = quad(lambda x: g(x) / ((x + hi) * (x**2 - lo**2)), mid, 2 * hi,
                  weight='cauchy', wvar=hi, **OPTS)[0]
    return first + second + tail(
        lambda x: g(x) / ((x**2 - lo**2) * (x**2 - hi**2)), 2 * hi, top)


def real_from_imag(chi, w, top=INF):
    return 2 / PI * pv_one(lambda x: x * chi(x).imag, w, top)


def imag_from_real(chi, w, top=INF):
    return -2 * w / PI * pv_one(lambda x: chi(x).real, w, top)


def real_change(chi, w, w0, top=INF):
    return 2 / PI * (w**2 - w0**2) * pv_two(
        lambda x: x * chi(x).imag, w, w0, top)


def close(a, b, tol=2e-6):
    return abs(a - b) <= tol * max(1.0, abs(b))


# --- causal time kernel against its frequency form, also above the real axis
NU = np.sqrt(RESONANCE**2 - WIDTH**2 / 4)


def kernel_S(t):
    ring = np.cos(NU * t) - WIDTH / (2 * NU) * np.sin(NU * t)
    return (DRUDE_WEIGHT * np.exp(-DRUDE_RATE * t)
            + STRENGTH * np.exp(-WIDTH * t / 2) * ring)


def kernel_chi(t):
    return STRENGTH * np.exp(-WIDTH * t / 2) * np.sin(NU * t) / NU


for z in (0.1, 0.5, 0.3 + 0.2j):
    z = complex(z)
    parts = [quad(lambda t: kernel_S(t) * np.exp(-z.imag * t), 0, 600,
                  weight=kind, wvar=z.real, **OPTS)[0]
             for kind in ('cos', 'sin')]
    assert close(parts[0] + 1j * parts[1], conductivity_S(z))

# --- plain relations for an insulator
for w in (0.1, 0.3, 0.5, 1.0):
    assert close(real_from_imag(insulator, w), insulator(w).real)
    assert close(imag_from_real(insulator, w), insulator(w).imag)

# --- a delayed response obeys them, an advanced one does not
SHIFT, W_TEST = 2.0, 0.3


def delayed(w):
    return oscillator(w) * np.exp(1j * w * SHIFT)


def advanced(w):
    return oscillator(w) * np.exp(-1j * w * SHIFT)


delay_kk = real_from_imag(delayed, W_TEST, 300.0)
advance_kk = real_from_imag(advanced, W_TEST, 300.0)
early_part = quad(lambda t: kernel_chi(t) * np.cos(W_TEST * (t - SHIFT)),
                  0, SHIFT, **OPTS)[0]
assert close(delay_kk, delayed(W_TEST).real, 1e-4)
assert abs(advance_kk - advanced(W_TEST).real) > 0.5
assert close(advanced(W_TEST).real - advance_kk, 2 * early_part, 1e-4)

# --- principal values of constants and of the pole vanish
assert abs(pv_one(lambda x: 1.0, W_TEST)) < 1e-6
pole_pv = (quad(lambda x: 1 / (x - W_TEST), -1, W_TEST / 2,
                weight='cauchy', wvar=0.0, **OPTS)[0]
           + quad(lambda x: 1 / x, W_TEST / 2, 1,
                  weight='cauchy', wvar=W_TEST, **OPTS)[0]
           + quad(lambda x: 1 / (x * (x - W_TEST)), 1, INF, **OPTS)[0]
           + quad(lambda x: 1 / (x * (x - W_TEST)), -INF, -1, **OPTS)[0])
assert abs(pole_pv) < 1e-6


# --- subtracted form where the response grows as the square root of w
def growing(w):
    return np.sqrt(1 - 1j * w / 0.2)


W_SUB = 0.1
grow_true = growing(W_TEST).real - growing(W_SUB).real
grow_kk = real_change(growing, W_TEST, W_SUB)
assert close(grow_kk, grow_true)
assert close(imag_from_real(growing, W_TEST), growing(W_TEST).imag, 1e-5)

# --- what subtraction gains when absorption is known only up to a window edge
WINDOW = 1.5
ins_true = insulator(W_TEST).real
ins_plain = real_from_imag(insulator, W_TEST, WINDOW)
ins_sub = insulator(W_SUB).real + real_change(insulator, W_TEST, W_SUB, WINDOW)
assert abs(ins_sub - ins_true) < 0.02 * abs(ins_plain - ins_true)

# --- conductor
S_ZERO = quad(kernel_S, 0, 600, **OPTS)[0]      # 4 pi sigma(0) from the kernel
rows = []
for w in (0.1, 0.3, 0.5, 1.0):
    e = eps_metal(w)
    re_kk = 1 + real_from_imag(eps_metal, w)
    im_int = imag_from_real(lambda x: eps_metal(x) - 1, w)
    assert close(re_kk, e.real)
    assert close(im_int + S_ZERO / w, e.imag)
    assert im_int < 0 < e.imag
    rows.append((w, e.real, re_kk, e.imag, im_int, w * (e.imag - im_int),
                 im_int + S_ZERO / w))
metal_sub = eps_metal(W_SUB).real + real_change(eps_metal, W_TEST, W_SUB)
assert close(metal_sub, eps_metal(W_TEST).real)

# --- share of the low-frequency absorption in Re eps
LOW_EDGE = 0.05
low_share = 2 / PI * quad(lambda x: x * eps_metal(x).imag
                          / (x**2 - W_TEST**2), BOTTOM, LOW_EDGE, **OPTS)[0]

# --- collisionless limit: a narrow Drude peak leaves -weight/w^2
NARROW, W_FREE = 1e-4, 0.5


def drude_absorption(x):
    return x * (-DRUDE_WEIGHT / (x * (x + 1j * NARROW))).imag


narrow_share = 2 / PI * quad(
    lambda x: drude_absorption(x) / (x**2 - W_FREE**2), BOTTOM, LOW_EDGE,
    points=[NARROW, 10 * NARROW], **OPTS)[0]
free_term = -DRUDE_WEIGHT / W_FREE**2
assert close(narrow_share, free_term, 3e-3)

ry_joule = const.physical_constants['Rydberg constant times hc in J'][0]
sigma_si = S_ZERO * ry_joule / const.hbar * const.epsilon_0

print(f"Drude weight {DRUDE_WEIGHT} Ry^2, rate {DRUDE_RATE} Ry")
print(f"oscillator: strength {STRENGTH} Ry^2, at {RESONANCE} Ry, "
      f"width {WIDTH} Ry")
print(f"4 pi sigma(0) from time kernel = {S_ZERO:.5f} Ry")
print(f"sigma(0) = {S_ZERO / (4 * PI):.5f} Ry = {sigma_si:.4e} S/m")
print("Conductor (eps dimensionless):")
for w, re, rk, im, ii, miss, full in rows:
    print(f"w = {w:.1f} Ry: Re eps = {re:.5f}, from integral {rk:.5f}")
    print(f"  Im eps = {im:.5f}, integral alone {ii:.5f}")
    print(f"  w*(deficit) = {miss:.5f} Ry, with pole term {full:.5f}")
print(f"Re eps({W_TEST} Ry) subtracted at {W_SUB} Ry = {metal_sub:.5f}")
print(f"part of Re eps({W_TEST} Ry) from absorption below {LOW_EDGE} Ry"
      f" = {low_share:.5f}")
print(f"Re eps({W_TEST} Ry) without that part = "
      f"{eps_metal(W_TEST).real - low_share:.5f}")
print(f"Narrow Drude peak, rate {NARROW} Ry, w = {W_FREE} Ry:")
print(f"  integral up to {LOW_EDGE} Ry = {narrow_share:.5f}, "
      f"-weight/w^2 = {free_term:.5f}")
print(f"Insulator: extra resonance at {HIGH_RESONANCE} Ry, strength "
      f"{HIGH_STRENGTH} Ry^2, width {HIGH_WIDTH} Ry")
print(f"  window edge {WINDOW} Ry, w = {W_TEST} Ry, w0 = {W_SUB} Ry")
print(f"  Re chi(w0) = {insulator(W_SUB).real:.5f}")
print(f"  Re chi(w) true = {ins_true:.5f}")
print(f"  unsubtracted = {ins_plain:.5f}, error {ins_plain-ins_true:.5f}")
print(f"  subtracted   = {ins_sub:.5f}, error {ins_sub-ins_true:.5f}")
print(f"Time shift {SHIFT} hbar/Ry, single oscillator, w = {W_TEST} Ry "
      "(chi dimensionless):")
print(f"  delayed:  Re chi = {delayed(W_TEST).real:.4f}, "
      f"integral {delay_kk:.4f}")
print(f"  advanced: Re chi = {advanced(W_TEST).real:.4f}, "
      f"integral {advance_kk:.4f}")
print(f"  Re of the part at t < 0 = {early_part:.4f}")
print(f"Response sqrt(1 - i w/(0.2 Ry)), change of Re from {W_SUB} to "
      f"{W_TEST} Ry:")
print(f"  direct {grow_true:.6f}, subtracted integral {grow_kk:.6f}")
print("no test failed")
```

Printed output:

```
Drude weight 0.36 Ry^2, rate 0.05 Ry
oscillator: strength 0.5 Ry^2, at 0.5 Ry, width 0.1 Ry
4 pi sigma(0) from time kernel = 7.20000 Ry
sigma(0) = 0.57296 Ry = 1.3178e+06 S/m
Conductor (eps dimensionless):
w = 0.1 Ry: Re eps = -25.72028, from integral -25.72028
  Im eps = 14.48666, integral alone -57.51334
  w*(deficit) = 7.20000 Ry, with pole term 14.48666
w = 0.3 Ry: Re eps = 0.12698, from integral 0.12698
  Im eps = 1.21469, integral alone -22.78531
  w*(deficit) = 7.20000 Ry, with pole term 1.21469
w = 0.5 Ry: Re eps = -0.42574, from integral -0.42574
  Im eps = 10.14257, integral alone -4.25743
  w*(deficit) = 7.20000 Ry, with pole term 10.14257
w = 1.0 Ry: Re eps = -0.01412, from integral -0.01412
  Im eps = 0.10529, integral alone -7.09471
  w*(deficit) = 7.20000 Ry, with pole term 0.10529
Re eps(0.3 Ry) subtracted at 0.1 Ry = 0.12698
part of Re eps(0.3 Ry) from absorption below 0.05 Ry = -2.01566
Re eps(0.3 Ry) without that part = 2.14264
Narrow Drude peak, rate 0.0001 Ry, w = 0.5 Ry:
  integral up to 0.05 Ry = -1.43818, -weight/w^2 = -1.44000
Insulator: extra resonance at 3.0 Ry, strength 9.0 Ry^2, width 0.3 Ry
  window edge 1.5 Ry, w = 0.3 Ry, w0 = 0.1 Ry
  Re chi(w0) = 3.08082
  Re chi(w) true = 4.02887
  unsubtracted = 3.05325, error -0.97562
  subtracted   = 4.01937, error -0.00949
Time shift 2.0 hbar/Ry, single oscillator, w = 0.3 Ry (chi dimensionless):
  delayed:  Re chi = 2.1720, integral 2.1720
  advanced: Re chi = 2.8112, integral 1.1422
  Re of the part at t < 0 = 0.8345
Response sqrt(1 - i w/(0.2 Ry)), change of Re from 0.1 to 0.3 Ry:
  direct 0.154717, subtracted integral 0.154717
no test failed
```
